# Diluting buffered HF: pH, bifluoride and oxide etch rate

**Q.** I etch thermal SiO2 in a mixture of HF and NH4F. I diluted the bath tenfold with water, the pH meter hardly moved, and I kept the old etch time. The buffer is there to hold the chemistry steady, so constant pH should mean constant etch rate. Is anything wrong with that?

**A.** The inference is wrong. Let us first write down what the pH tells you. I will use an ideal model in which activities equal concentrations. Let $h$, $f$, $b$ and $H$ be the concentrations of free HF, F$^-$, bifluoride HF$_2^-$ and H$^+$ in mol/L (M). Two equilibria connect them:

$$K_a=\frac{Hf}{h},\qquad K=\frac{b}{hf}.$$

The first is the dissociation of HF, the second the association of HF with F$^-$. Solving the first for $H$ and taking $-\log_{10}$ gives

$$\mathrm{pH}=\mathrm{p}K_a+\log_{10}\frac{f}{h}.$$

The pH fixes the ratio $q=f/h$ and says nothing about the size of $h$ or $f$. Putting $f=qh$ into the second equilibrium gives $b=Kqh^2$. At fixed pH, bifluoride can therefore have any value, depending on how much HF is present.

**Q.** But isn't it the acid that etches the oxide? If H$^+$ is constant, the attack should be constant.

**A.** The oxide is removed by fluorine species, which end up bound to silicon. A simple empirical rate law for dilute baths is

$$r=k_1h+k_2b,$$

with $r$ in nm/min. Suppose H$^+$ also helps, so that $k_1$ and $k_2$ depend on pH. At constant pH they keep their values, and $r$ still follows $h$ and $b$.

The simplest case is a solution with no bifluoride at all, $K=0$. Take 1 M HF with 1 M NH4F, diluted tenfold, and $K_a=7.0\times10^{-4}$ M. The calculated pH changes by $+0.005$, while the rate falls by a factor of 10.06. The belief already fails there.

**Q.** So I should expect a tenfold lower rate?

**A.** Bifluoride makes the fall steeper if, mole for mole, it etches faster than HF, which I assume for your bath. To see by how much, we need the balances. Let $A$ and $S$ be the amounts of HF and NH4F put in, per litre of solution. Counting fluorine atoms, with two in each HF$_2^-$,

$$h+f+2b=A+S.$$

In acid solution ammonium stays protonated and OH$^-$ is negligible, so charge neutrality reads

$$S+H=f+b.$$

Subtracting $f+b=S+H$ from the fluorine balance leaves

$$h+b=A-H.$$

For now let $H$ be small compared with $h$ and $f$. Then $h=A-b$ and $f=S-b$, and the association equilibrium becomes $b=K(A-b)(S-b)$. Dividing by $K$, multiplying out and collecting terms,

$$b^2-Tb+AS=0,\qquad T=A+S+\frac1K,$$

$$b=\frac{T-\sqrt{T^2-4AS}}{2}.$$

The minus sign is the physical one, for the following reason. The quadratic equals $(A-b)(S-b)-b/K$, which is negative when $b$ equals the smaller of $A$ and $S$. That value therefore lies between the two roots. Since $h$ and $f$ must both be positive, $b$ has to lie below it, and this selects the smaller root.

**Q.** Give me numbers for my bath.

**A.** Take $A=S=1$ M and $K=4\ \mathrm{M^{-1}}$, a rough value near 25 °C, as is the $K_a$ above. Before dilution $T=2.25$ M and

$$b=\frac{2.25-\sqrt{5.0625-4}}{2}=0.610\ \mathrm{M}.$$

After tenfold dilution $A=S=0.1$ M, so $T=0.45$ M and

$$b=\frac{0.45-\sqrt{0.2025-0.04}}{2}=0.0234\ \mathrm{M}.$$

Bifluoride has dropped by a factor of 26. Solving the balances with $H$ kept gives the same two concentrations to the digits shown. Free HF goes from 0.390 to 0.076 M, a factor of only 5.1, because part of the complex has come apart and released HF.

**Q.** Is the more-than-tenfold drop special to these numbers?

**A.** No, not as long as the two equilibria above are the only ones. Multiply both $A$ and $S$ by a common scale $c$ and define the local order $n=d\ln b/d\ln c$. Because $A$ and $S$ are proportional to $c$, $dA/d\ln c=A$ and $dS/d\ln c=S$. From $h=A-b$, and with $A=h+b$,

$$\frac{dh}{d\ln c}=A-nb=h-(n-1)b.$$

In the same way $df/d\ln c=f-(n-1)b$. Now take the logarithm of $b=Khf$ and differentiate:

$$n=\frac1h\frac{dh}{d\ln c}+\frac1f\frac{df}{d\ln c}=2-(n-1)\left(\frac bh+\frac bf\right).$$

Since $b/h=Kf$ and $b/f=Kh$, the last bracket is $K(h+f)$. Subtracting 1 from both sides and collecting $n-1$,

$$n=1+\frac{1}{1+K(h+f)}.$$

So $n$ lies between 1 and 2. Integrated over an $N$-fold dilution, this puts the drop in $b$ between $N$ and $N^2$. If $K(h+f)$ is large, most of the component in short supply is already bound, and $b$ follows the total almost in proportion. If $K(h+f)$ is small, little is bound, $h$ and $f$ each follow the dilution, and their product falls with its square. In your bath $n$ is 1.24 before dilution and 1.62 after it.

**Q.** You dropped $H$. Could the dissociation of HF spoil the lower limit in a very dilute bath?

**A.** It cannot, within these equilibria and with OH$^-$ still negligible. Multiply each concentration in the diluted bath by $N$ and mark the result with a tilde. The balances are linear, so they keep their form:

$$\tilde h+\tilde b=A-\tilde H,\qquad \tilde f+\tilde b=S+\tilde H.$$

The equilibria acquire factors of $N$:

$$\tilde b=\frac{K}{N}\tilde h\tilde f,\qquad \tilde H=NK_a\frac{\tilde h}{\tilde f}.$$

A drop of $N$ or less would mean $\tilde b\ge b$, hence $\tilde h\tilde f\ge Nhf$. There are two cases.

If $\tilde H\ge H$, the first balance gives $\tilde h\le h$, so $\tilde f\ge Nf$. Then $\tilde H\le NK_ah/(Nf)=H$, which leaves only $\tilde H=H$. The second balance now gives $\tilde f\le f$, contradicting $\tilde f\ge Nf$.

If $\tilde H<H$, the second balance gives $\tilde f<f$, so $\tilde h>Nh$. Then $\tilde H>NK_a\,Nh/f=N^2H$, contradicting $\tilde H<H$.

Hence $\tilde b<b$, and bifluoride falls by more than $N$. The upper limit $N^2$ was derived with $H$ neglected, and I do not claim it beyond that.

A numerical solution of the full balances agrees. In 150 random cases, with $A$ and $S$ between 0.01 and 10 M and $N$ between 1.5 and 30, the smallest value of the drop divided by $N$ was 1.07. This is a sample value and not a floor: concentrated acid-rich baths at small $N$ in the same range come down to about 1.01.

**Q.** Then why did my pH stay put while the composition changed so much?

**A.** Because you mixed equal amounts of acid and salt. Forming one HF$_2^-$ removes one HF and one F$^-$, so when $A=S$ the two stay equal, apart from a small effect of $H$. Subtracting $h+b=A-H$ from $f+b=S+H$ gives $f-h=2H$, and therefore

$$\mathrm{pH}-\mathrm{p}K_a=\log_{10}\left(1+\frac{2H}{h}\right).$$

Before dilution $2H/h=2(6.98\times10^{-4})/0.390=0.0036$. Afterwards it is $2(6.88\times10^{-4})/0.0759=0.018$. The pH is 3.16 both times, with a shift of only $+0.006$. The formula also shows where this steadiness ends: once dilution brings $h$ down towards $H$, the logarithm is no longer small.

**Q.** Would any buffered HF show the same steady pH?

**A.** No, and this limits the premise itself. Neglect $H$ again and differentiate $\mathrm{pH}=\mathrm{p}K_a+\log_{10}(f/h)$ using the derivatives found above:

$$\frac{d\,\mathrm{pH}}{d\log_{10}c}=\frac{d\ln f}{d\ln c}-\frac{d\ln h}{d\ln c}=(n-1)\left(\frac bh-\frac bf\right).$$

The bracket is $K(f-h)$, and $f-h=S-A$, so

$$\frac{d\,\mathrm{pH}}{d\log_{10}c}=\frac{K(S-A)}{1+K(h+f)}.$$

The pH is steady when $K|S-A|$ is small compared with $1+K(h+f)$. Nearly equal amounts achieve this, and so does a buffer already so dilute that $K|S-A|$ is small, provided $H$ remains negligible. Dilution means decreasing $c$, so, with $H$ neglected, a salt-rich buffer loses pH and an acid-rich one gains it. Near 0.01 M the neglected $H$ already dominates: a bath of 0.010 M HF with 0.011 M NH4F gains about 0.1 pH unit per decade. Because $|S-A|=|f-h|$ is less than $h+f$, the shift stays below one pH unit per decade in this limit.

Take a salt-rich mixture with 3.5 M HF and 10 M NH4F. In the ideal model, tenfold dilution moves its pH from 4.87 to 4.08, which a meter would show plainly. Bifluoride falls from 3.37 to 0.261 M, a factor of 12.9. The larger pH change thus comes with the smaller bifluoride drop, so the size of the pH shift is no measure of the loss of bifluoride.

**Q.** Back to my bath. What happens to the rate?

**A.** Neglect $H$ again. For your bath this is a good approximation, because the diluted bath still has $h$ much larger than $H$. If $k_1$ and $k_2$ were nearly equal, however, even a small $H$ could decide whether the rate falls by slightly more or slightly less than $N$, so the comparison below holds only with $H$ neglected. With $h=A-b$, the rate law becomes

$$r=k_1(A-b)+k_2b=k_1A+(k_2-k_1)b.$$

The first term falls by exactly $N$ and $b$ falls by more. If $k_2>k_1$, the second term is positive and the rate falls by more than $N$. If $k_2<k_1$, the second term is negative and shrinks faster than the first, so the rate falls by less than $N$. If the two coefficients are equal, it falls by $N$.

I take $k_1=15$ and $k_2=60$ nm/min per M as rough values for thermal oxide near 25 °C. Then

$$r_{\rm before}=15(1)+45(0.6096)=42.4\ \mathrm{nm/min},$$

$$r_{\rm after}=15(0.1)+45(0.0234)=2.55\ \mathrm{nm/min}.$$

Keeping $H$ lowers the second value by about $k_1H=0.01$ nm/min, to 2.54 nm/min. The rate has fallen by a factor of 16.7. Bifluoride supplied 36.6 of the original 42.4 nm/min, about 86 %, but supplies only 1.41 of the remaining 2.54 nm/min, about 55 %.

Removing 100 nm took 2.36 min. In the diluted bath it takes 39 min, with temperature and oxide unchanged. If you keep the old time, you remove 6.0 nm and leave 94 nm of the intended depth in place.

**Q.** How far can I trust this for a real bath?

**A.** For the equimolar and salt-rich baths above, the more-than-$N$ drop of bifluoride is safer than its digits. In a strongly acid-rich bath, bifluoride can fall by less than $N$, because the larger complex H$_2$F$_3^-$, left out so far, breaks up on dilution and supplies HF$_2^-$. With an assumed association constant of $0.5\ \mathrm{M^{-1}}$ for that complex, tenfold dilution of 10 M HF with 1 M NH4F lowers bifluoride only by a factor of 4.3. Commercial buffered oxide etch is usually salt-rich, closer to my second mixture than to your equimolar bath. For that mixture the rate law gives $15(0.127)+60(3.373)\approx204$ nm/min, whereas real mixtures of this kind remove thermal oxide at very roughly 100 nm/min near room temperature. At several mol/L, neither ideal equilibria nor a linear rate law can be relied on, and here the model is off by about a factor of two. I would use its results for the salt-rich case only to show the trend in species and pH, not in rate. There the pH falls by 0.8 on dilution, so coefficients that depend on H$^+$ do not stay fixed. If both carried a factor $H/(H+K_s)$ with an assumed $\mathrm{p}K_s$ of 3.4 or 4.5, the salt-rich rate would fall only by a factor of 2.3 or 4.9 instead of 12, while the factor for your equimolar bath would stay near 17. The factor of 16.7 for the 1 M bath is not exact either. The diluted rate is small, so a small correction to the rate law matters there: adding an illustrative constant term of $-0.4$ nm/min would raise the factor to 19.6, and one of $-0.84$ nm/min would raise it to 24.4. The equilibrium constants matter too: with $K_a=1.3\times10^{-3}$ M and $K=9.6\ \mathrm{M^{-1}}$ and no constant term, bifluoride drops by 19 and the rate by about 15.

**Q.** And for the 1 M bath, which neglected effect matters most?

**A.** I cannot rank them all. For the pH, I estimated two, ionic activity and the next larger complex, and either can shift it by about 0.1. Pairing of HF molecules into H$_2$F$_2$ can matter more: with an assumed constant $[\mathrm{H_2F_2}]/h^2$ of 1 or $2.7\ \mathrm{M^{-1}}$, the pH shift becomes $-0.14$ or $-0.22$, while the bifluoride drop stays near 25. The meter responds to the activity of H$^+$, which depends on the ionic strength, here about equal to $S$. Two standard estimates of the activity coefficients, Davies and Güntelberg, give pH shifts of $+0.005$ and $+0.14$ on dilution. An ionic strength of 1 M lies outside the range where either is secure, so their disagreement suggests that the ideal pH shift is uncertain by at least about 0.1. In both estimates F$^-$ and HF$_2^-$ have the same coefficient because they carry the same charge. It cancels from $K$, and the bifluoride calculation is unchanged as long as $H$ is small.

The next complex, H$_2$F$_3^-$, forms from HF$_2^-$ and HF. With an assumed association constant of $0.5\ \mathrm{M^{-1}}$, its concentration before dilution is 0.082 M. The pH shift becomes $-0.09$ and the bifluoride drop 22 instead of 26. It uses two HF for each F$^-$, so it disturbs the equality of $h$ and $f$ even when $A=S$.

**Q.** What about temperature, stirring and used-up fluoride?

**A.** For an activation energy of 0.35 eV, a rough value, the rate changes by 4.6 % per kelvin. That matters for process control but is far too small to hide a factor of 17.

For transport, I compare the fluorine consumed at the surface with the diffusive supply of total HF, free and bound in bifluoride, through a 100 µm liquid layer. With a diffusivity of $1.5\times10^{-5}\ \mathrm{cm^2/s}$, consumption is 1.0 % of that supply before dilution and 0.6 % after. Diffusion is not the bottleneck under these conditions, though a narrow trench or a trapped bubble would need its own estimate.

Etching 100 nm from one face of a 200 mm wafer in 1 L of the diluted bath lowers the rate by 0.5 %. Many wafers in the same litre would add up.

**Q.** Then what should I measure, if not pH?

**A.** Keep the pH, but add a measurement of total HF. Use a pH electrode rated for HF, because ordinary pH glass is itself etched. The pH gives $q=f/h$ once $K_a$ is known for your solution. With $H$ small, the acid balance then reads

$$h+Kqh^2=A.$$

For $q>0$ its left side rises steadily with $h$, so it has one positive solution. If $K$ is known and larger complexes are negligible, that gives $h$, then $b=A-h$, and then the rate from coefficients calibrated for your oxide and temperature. At 1 M this is only an estimate: with the H$_2$F$_3^-$ constant assumed above, it would overstate bifluoride by about 25 %, even with an exact value of $q$. Check the rate itself on a test piece of oxide. In your two baths $q$ is nearly 1 both times, while $A$ is 1 M in one and 0.1 M in the other. In the ideal model the pH hardly registers that difference. The numerical output lists the species and rates for both baths.

## Calculated quantities

```
Input Ka = 7.0e-04 M, K = 4.0 1/M
Input k1 = 15, k2 = 60 nm/min per M
Input HF = 1.0 M, NH4F = 1.0 M, dilution 10
Before: free HF = 0.3897 M, F- = 0.3911 M
Before: HF2- = 0.6096 M, H+ = 6.975e-04 M
Before: pH = 3.1565, rate = 42.42 nm/min
Before: HF part of rate = 5.85 nm/min
Before: HF2- part of rate = 36.58 nm/min
After: free HF = 0.0759 M, F- = 0.0772 M
After: HF2- = 0.0234 M, H+ = 6.875e-04 M
After: pH = 3.1627, rate = 2.54 nm/min
After: HF part of rate = 1.14 nm/min
After: HF2- part of rate = 1.41 nm/min
Closed-root HF2-: before 0.6096 M
Closed-root HF2-: after 0.0234 M
Local order of HF2- before = 1.243
Local order of HF2- after = 1.620
pH shift on dilution = +0.0062
Free HF drop factor = 5.14
HF2- drop factor = 26.00
Etch rate drop factor = 16.67
Rate drop factor without HF2- = 10.06
pH shift without HF2- = +0.0054
Time for 100 nm before = 2.36 min
Time for 100 nm after = 39.3 min
Removed after dilution in old time = 6.00 nm
Salt-rich input: HF = 3.5 M, NH4F = 10.0 M
Salt-rich HF2-: 3.373 to 0.2614 M
Salt-rich HF2- drop factor = 12.90
Salt-rich pH: 4.87 to 4.08
Salt-rich pH shift = -0.80
Salt-rich rate drop factor = 12.01
Smallest (HF2- drop)/N, random cases = 1.0718
pH shift with Davies activities = +0.005
pH shift with Guntelberg activities = +0.141
Assumed H2F3- constant = 0.5 1/M
With H2F3-: its concentration before = 0.082 M
With H2F3-: pH shift = -0.088
With H2F3-: HF2- drop factor = 22.45
Depletion case: wafer 200 mm, bath 1 L
Dissolved SiO2 = 1.15e-04 M
Rate loss by depletion, diluted bath = 0.50 %
Transport: D = 1.5e-05 cm2/s, layer = 100 um
Fluorine use/supply before = 1.04 %
Fluorine use/supply after = 0.62 %
Rate change for Ea = 0.35 eV: 4.6 % per K
Ammonium dissociated, diluted bath = 8.1e-07
```
